# The Polarization Quantum of Wurtzite GaN along the c Axis

## Problem

Wurtzite GaN has the lattice vectors \(\mathbf a_1,\mathbf a_2\) of length \(a=3.19\) angstrom, at 120 degrees to each other, and \(\mathbf a_3\) of length \(c\), normal to both. Treat the crystal as an insulator in a mean-field (independent-particle) description, with no macroscopic electric field.

1. Show that the bulk polarization is defined only up to steps \(e\mathbf R/\Omega\), where \(\mathbf R\) is a lattice vector, \(\Omega\) the cell volume and \(e\) the elementary charge.
2. Show that the smallest nonzero step along \(c\) for a single charge is about 1.82 C/m².
3. Show that the electronic polarization change around a closed insulating loop is a whole number of such steps, and check this in a model.
4. Find how the spacing of allowed values is affected by spin pairing and by the choice of ion positions.

## Solution

### 1. Where the ambiguity comes from

In atomic units \(e=\hbar=1\) and the electron has charge \(-1\). With ions of charge \(Z_s\) at \(\mathbf r_s\), and one Wannier centre \(\bar{\mathbf r}_n\) for each occupied band and spin, the polarization is

\[
\mathbf P=\frac1\Omega\Big[\sum_s Z_s\mathbf r_s-\sum_n\bar{\mathbf r}_n\Big].
\]

Take first a single isolated band with Bloch functions \(\psi_{\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}\), normalized in one cell. Assume that their phases can be chosen smooth in \(\mathbf k\), with \(\psi_{\mathbf k+\mathbf G}=\psi_{\mathbf k}\) for every reciprocal lattice vector \(\mathbf G\). This requires vanishing Chern numbers. Without spin-orbit coupling, time-reversal symmetry ensures this for each isolated band of a nonmagnetic crystal such as GaN. With spin-orbit coupling it ensures only that the total over the occupied bands vanishes, which is what the many-band argument below needs. The Wannier function of the home cell is

\[
w(\mathbf r)=\frac{\Omega}{(2\pi)^3}\int d^3k\,e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}(\mathbf r).
\]

To find its centre, write \(\mathbf r\,e^{i\mathbf k\cdot\mathbf r}=-i\nabla_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}\) and integrate by parts. The boundary term vanishes because \(\psi_{\mathbf k}\) is periodic in \(\mathbf k\), so

\[
\mathbf r\,w(\mathbf r)=\frac{\Omega}{(2\pi)^3}\int d^3k\,e^{i\mathbf k\cdot\mathbf r}\,i\nabla_{\mathbf k}u_{\mathbf k}(\mathbf r).
\]

In the overlap with \(w\), the integral over all space removes products with different \(\mathbf k\). What remains is a Brillouin-zone average, written \(\langle\cdots\rangle_{\rm BZ}\):

\[
\bar{\mathbf r}=\big\langle i\langle u_{\mathbf k}|\nabla_{\mathbf k}u_{\mathbf k}\rangle\big\rangle_{\rm BZ}.
\]

Now change the phases, \(u_{\mathbf k}\to e^{-i\beta(\mathbf k)}u_{\mathbf k}\). The occupied states are physically the same, but

\[
i\langle u_{\mathbf k}|\nabla_{\mathbf k}u_{\mathbf k}\rangle\to i\langle u_{\mathbf k}|\nabla_{\mathbf k}u_{\mathbf k}\rangle+\nabla_{\mathbf k}\beta .
\]

For the phase factor to stay smooth and periodic, \(\beta\) may change across the zone only by multiples of \(2\pi\). Hence \(\beta=\mathbf k\cdot\mathbf R+\beta_{\rm per}\), with \(\mathbf R\) a lattice vector and \(\beta_{\rm per}\) periodic. The gradient of \(\beta_{\rm per}\) averages to zero, so

\[
\bar{\mathbf r}\to\bar{\mathbf r}+\mathbf R,\qquad \mathbf P\to\mathbf P-\frac{\mathbf R}{\Omega}.
\]

For several occupied bands mixed by a unitary matrix \(U(\mathbf k)\), the sum of centres changes by the average of \(i\,{\rm tr}(U^\dagger\nabla_{\mathbf k}U)=i\nabla_{\mathbf k}\ln\det U\). Since \(\det U\) is a phase factor \(e^{-i\beta}\), the same argument applies. Restoring \(e\), the steps are \(e\mathbf R/\Omega\); the sign is immaterial because \(-\mathbf R\) is also a lattice vector.

### 2. The step along c

For \(\mathbf R=n_1\mathbf a_1+n_2\mathbf a_2+n_3\mathbf a_3\), the first two terms are normal to \(c\), so \(R_z=n_3c\). The volume is

\[
\Omega=|\mathbf a_1\times\mathbf a_2|\,c=a^2\sin120^\circ\,c=\frac{\sqrt3}{2}a^2c .
\]

The smallest nonzero step has \(|n_3|=1\):

\[
P_q=\frac{e\,c}{\Omega}=\frac{2e}{\sqrt3\,a^2}=\frac eA,\qquad A=\frac{\sqrt3}{2}a^2 .
\]

The height \(c\) has cancelled. For the given \(a\),

\[
A=\frac{\sqrt3}{2}(3.19)^2=8.8128\ \text{angstrom}^2,\qquad
P_q=\frac{1}{8.8128}=0.11347\ e/\text{angstrom}^2 .
\]

One \(e/\text{angstrom}^2\) equals 16.02177 C/m², so

\[
P_q=0.11347\times16.02177\ \text{C/m}^2=1.818\ \text{C/m}^2\approx1.82\ \text{C/m}^2,
\]

as was to be shown.

Since \(P_q\propto a^{-2}\), small changes obey \(dP_q/P_q=-2\,da/a\). A lattice parameter quoted as 3.19 angstrom may lie between 3.185 and 3.195 angstrom, for which \(P_q\) runs from 1.824 down to 1.812 C/m². The value is therefore uncertain by about 0.006 C/m² either way, or roughly half a unit in the third figure.

The quantum is one charge per basal cell. Consider a slab whose thickness \(L\) is much larger than \(c\), and move one electron per surface cell from its bottom face to its top face. The dipole per surface cell changes by \(-eL\), up to a correction that does not grow with \(L\), and the volume per surface cell is \(AL\). In the limit of a thick slab the polarization therefore changes by \(-e/A=-P_q\). With the macroscopic field held at zero, as assumed throughout, the deep interior is untouched. A bulk calculation cannot tell these two slabs apart, which is why it leaves this step open.

The choice of cell matters too. Doubling the cell along \(c\) doubles both \(R_z\) and \(\Omega\) and leaves the step unchanged. An \(N\times N\) basal supercell has area \(N^2A\), and its step is \(P_q/N^2\): one charge may now be moved in only one of the \(N^2\) original cells.

The number 1.82 C/m² is the spacing between allowed values. It is not the spontaneous polarization of GaN, which requires the electronic structure and a stated reference structure.

### 3. Closed loops and the adiabatic current

Let the Hamiltonian depend on a slowly varying parameter \(\lambda\), with the gap open throughout. Take first one occupied band that stays isolated from all others. Write \(k\) for the component of \(\mathbf k\) along \(c\), and \(|n\rangle\) for the occupied state \(u_{\mathbf k}\). From here on \(H\) means the crystal Hamiltonian multiplied by \(e^{-i\mathbf k\cdot\mathbf r}\) on the left and \(e^{i\mathbf k\cdot\mathbf r}\) on the right. It has \(u_{\mathbf k}\) as eigenstate, and \(\partial_kH\) is the velocity operator along \(c\), because differentiation gives \(i[H,z]\). Differentiating the centre gives

\[
\frac{d\bar z}{d\lambda}=\big\langle i\langle\partial_\lambda n|\partial_kn\rangle+i\langle n|\partial_\lambda\partial_kn\rangle\big\rangle_{\rm BZ}.
\]

In the second term use \(\langle n|\partial_k\partial_\lambda n\rangle=\partial_k\langle n|\partial_\lambda n\rangle-\langle\partial_kn|\partial_\lambda n\rangle\). The total derivative averages to zero, because \(\langle n|\partial_\lambda n\rangle\) is periodic in \(k\). The rest is \(i(X^*-X)=2\,{\rm Im}\,X\), with \(X=\langle\partial_kn|\partial_\lambda n\rangle\).

Insert a complete set of states \(|m\rangle\) into \(X\). The term \(m=n\) is a product of two imaginary numbers, hence real, and drops out. For \(m\ne n\), perturbation theory gives \(\langle m|\partial n\rangle=\langle m|\partial H|n\rangle/(E_n-E_m)\), so

\[
\frac{d\bar z}{d\lambda}=\Big\langle2\,{\rm Im}\sum_{m\neq n}\frac{\langle n|\partial_kH|m\rangle\langle m|\partial_\lambda H|n\rangle}{(E_n-E_m)^2}\Big\rangle_{\rm BZ}.
\]

This is the actual electron flow. To first order in \(\dot\lambda\), the time-dependent Schrödinger equation mixes into \(|n\rangle\) the amplitudes

\[
\delta_m=-i\dot\lambda\,\frac{\langle m|\partial_\lambda H|n\rangle}{(E_n-E_m)^2}.
\]

The resulting velocity, \(2\,{\rm Re}\sum_m\langle n|\partial_kH|m\rangle\delta_m\), has the zone average \(\dot\lambda\,d\bar z/d\lambda\), since \({\rm Re}(-iY)={\rm Im}\,Y\). The zeroth-order velocity \(\partial_kE_n\) averages to zero.

After a closed loop the Hamiltonian is the initial one, so each \(u_{\mathbf k}\) has returned up to a phase. By part 1 the centre has moved by a lattice vector, and along \(c\) by \(n_3c\). The electronic polarization has changed by \(-n_3P_q\) for this band and spin.

If occupied bands touch or cross one another, only the gap to the empty bands need stay open. The loop then returns the occupied states at each \(\mathbf k\) up to a unitary matrix \(U(\mathbf k)\), and by part 1 the sum of their centres has moved by a lattice vector. The total electronic change is again a whole number of steps \(P_q\). In the current formula summed over occupied \(n\), terms with \(m\) also occupied cancel in pairs, because exchanging \(m\) and \(n\) gives the complex conjugate.

**Model check.** Take chains along \(c\) with two sites per cell, at heights 0 and \(c/2\), and one electron per cell for one spin. The site energies are \(+s\) and \(-s\), and the hoppings alternate as \(t\pm\delta\cos\lambda\), the upper sign belonging to the bond from 0 to \(c/2\). Here

\[
s=\Delta\sin\lambda+g f+s_0,\qquad f=\cos\theta_1+\cos\theta_2+\cos(\theta_1+\theta_2),
\]

with \(\theta_i=\mathbf k\cdot\mathbf a_i\). The round parameters are \(t=1.0\), \(\delta=0.5\), \(\Delta=1.0\) and \(g=0.2\) eV. This is not a band structure of GaN; it tests the quantization argument. With \(q=kc\), the coupling between the two sites is

\[
(t+\delta\cos\lambda)e^{iq/2}+(t-\delta\cos\lambda)e^{-iq/2}
=2t\cos\tfrac q2+2i\delta\cos\lambda\sin\tfrac q2 ,
\]

and the gap is

\[
E_g=2\sqrt{s^2+4t^2\cos^2\tfrac q2+4\delta^2\cos^2\lambda\,\sin^2\tfrac q2}.
\]

Because \(t>\delta\), the gap is smallest at \(q=\pi\), where it is twice the distance of the point \((2\delta\cos\lambda,\,s)\) from the origin. As \(\lambda\) runs over \(2\pi\), this point traces a circle of radius 1 eV centred at \((0,\,gf+s_0)\). From \(|1+e^{i\theta_1}+e^{-i\theta_2}|^2=3+2f\ge0\) it follows that \(-3/2\le f\le3\).

- For \(s_0=0\) the centre of the circle is at most 0.6 eV from the origin. Every circle encloses the gap closing, and the smallest gap is \(2(1-0.6)=0.8\) eV.
- For \(s_0=2.0\) eV the centre is at least 1.7 eV away. No circle encloses the gap closing, and the smallest gap is \(2(1.7-1)=1.4\) eV.

Integrating the current formula gives a displacement of 1.000000 \(c\) for the first loop and 0.000000 \(c\) for the second. Both loops are closed and insulating, so the integer depends on the path and may be zero. For the basal cell of GaN, the first loop corresponds to a polarization change of \(-1.818\) C/m² for one spin; the sign is negative because electrons move towards \(+c\).

Over the first quarter of the pumping loop, the current integral and the directly tracked Berry-phase centre both give 0.2507 \(c\). Without basal coupling, symmetry would fix this at \(c/4\): the chain has inversion symmetry about a bond centre at \(\lambda=0\) and about a site at \(\lambda=\pi/2\). The term \(gf\) removes the first of these symmetries and displaces the centre at \(\lambda=0\) by an odd function of \(gf\). Since \(f\) averages to zero over the basal zone, the linear part cancels. The small excess starts at order \(g^3\), changes sign with \(g\), and survives only because \(f\) is distributed unevenly about zero, running from \(-3/2\) to 3. Part of a loop is thus not quantized, while the whole loop is. As a separate check of the centre formula, the position operator projected on the occupied states of a finite chain gives 0.39481 \(c\) at \(\lambda=0.7\), \(f=0.7\), the same as the Berry phase. The numerical output lists these values.

### 4. Spin pairs and ions

In a spin-paired crystal the two electrons of a pair share one centre. Let pair \(p\) be relabelled by \(l_p\) cells along \(c\) and ion \(s\) by \(m_s\) cells. The definition of \(\mathbf P\) gives

\[
\frac{\Delta P_z}{P_q}=\sum_sZ_sm_s-2\sum_pl_p .
\]

With the ion positions held fixed, all \(m_s=0\) and the right side is even. The spacing is then \(2P_q=3.636\) C/m². This is the relevant ambiguity when the ions are followed continuously and the electrons stay paired.

If ions may also be replaced by their periodic images, odd values appear. The valence charges are 3 for Ga and 5 for N. Moving one Ga label and one pair label by one cell each gives \(3-2=1\), so the spacing returns to \(P_q=1.818\) C/m². Counting further closed shells as valence electrons raises \(Z_s\) by an even number and does not alter this conclusion.

For a polarization difference between two structures, the branch is settled by following an insulating path in steps small enough that the true change in each is below half the applicable spacing; the nearest allowed value is then the right one for that path. Two insulating paths between the same end structures together form a closed loop, so by part 3 their results may differ by a whole number of steps, and the path must be stated. In the model with \(g=s_0=0\), going from \(\lambda=0\) to \(\pi\) moves the centre by \(+c/2\), while going to \(-\pi\), which is the same final Hamiltonian, moves it by \(-c/2\). If \(a\) varies along the path, the spacing varies as well. It is then safer to follow \(AP_z\), with \(A=|\mathbf a_1\times\mathbf a_2|\) the actual basal cell area and \(z\) taken along the normal to the basal plane. Its allowed values are spaced by \(e\) or \(2e\) at any strain, because \(\mathbf R\cdot(\mathbf a_1\times\mathbf a_2)/\Omega=n_3\). If the gap closes on the path, the adiabatic argument fails and the branch cannot be assigned in this way.

## Table of computed values

```
lattice parameter a: 3.19 angstrom
basal cell area: 8.8128 angstrom^2
single-charge quantum: 0.11347 e/angstrom^2
conversion of 1 e/angstrom^2: 16.02177 C/m^2
single-charge quantum: 1.8180 C/m^2
enumerated quantum at trial c = 5.0 angstrom: 1.8180 C/m^2
enumerated quantum at trial c = 5.5 angstrom: 1.8180 C/m^2
spacing from electron pairs alone: 3.6360 C/m^2
spacing with ions relabelled too: 1.8180 C/m^2
quantum at a = 3.185 angstrom: 1.8237 C/m^2
quantum at a = 3.195 angstrom: 1.8123 C/m^2
relative change across that range: -0.627 percent
model mean hopping t: 1.0 eV
model hopping modulation delta: 0.5 eV
model site-energy amplitude Delta: 1.0 eV
model basal coupling g: 0.2 eV
finite-chain test: lambda = 0.7 rad, f = 0.7
finite-chain Wannier centre: 0.39481 c
Berry-phase Wannier centre: 0.39481 c
quarter-loop shift, tracked centre: 0.2507 c
quarter-loop shift, adiabatic current: 0.2507 c
smallest direct gap on pumping loop: 0.800 eV
full-loop shift: 1.000000 c
site-energy offset of second loop: 2.0 eV
smallest direct gap on second loop: 1.400 eV
second-loop shift magnitude: 0.000000 c
one-spin polarization change on pumping loop: -1.8180 C/m^2
```
